# Why Entropy Rising Linearly with Barrier Height Makes Arrhenius Lines Meet: verification in Python

```python
"""Meyer-Neldel compensation from an additive activation entropy.
Result under test: processes n = 0..4 with barrier E_n = EC + n*EPS and
G softened modes per unit n have Arrhenius lines that meet at
T_MN = EPS / (kB * G * ln(w0/ws)), w0 and ws being the mode frequency in
the well and at the saddle. Rates come from configuration integrals:
reaction coordinate x (well at 0, saddle at 1) and bath coordinates q.
Energies in eV, temperatures in K, rates in 1/s, entropies in kB.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

KB = const.k / const.e
HPLANCK = const.h / const.e
EC, EPS, G, RATIO, NU0 = 1.2, 0.1, 3, 0.5, 1.0e13   # RATIO = ws/w0
T_USE, T_STRESS, T_HIGH = 358.0, 500.0, 620.0
HW0 = 0.04                  # quantum of a bath mode in the well, eV
NOISE = 0.3                 # standard deviation of simulated ln k
n = np.arange(5)
window = np.linspace(400.0, 500.0, 5)
beta = 1 / (KB * window)

x = np.linspace(-1, 1, 800, endpoint=False)   # x = -1 is also a saddle
q = np.linspace(-6, 6, 601)
MASS = EC * np.pi**2 / 2 / (2 * np.pi * NU0)**2


def potential(xx, units):
    """Potential energy along x with all bath coordinates at zero."""
    s2 = np.sin(np.pi * xx / 2)**2
    return EC * s2 + units * EPS * s2**2


def log_rates(T, modes, ratio=RATIO):
    """ln of one-way transition-state rates from numerical integrals."""
    kT = KB * T
    switch = np.sin(np.pi * x / 2)**4
    stiffness = ratio**(2 * switch)           # eV per unit q squared
    zq = np.exp(-stiffness[:, None] * q**2 / (2 * kT)).sum(axis=1)
    zq *= q[1] - q[0]
    result = []
    for units, m in zip(n, modes):
        logw = -potential(x, units) / kT + m * np.log(zq)
        top = logw.max()
        well = top + np.log(np.exp(logw - top).sum() * (x[1] - x[0]))
        speed = np.sqrt(kT / (2 * np.pi * MASS))
        result.append(np.log(speed) + logw[0] - well)
    return np.array(result)


def fit(logk):
    """Energies and ln prefactors; rows of logk are temperatures."""
    slope, intercept = np.polyfit(beta, logk, 1)
    return -slope, intercept


def window_fit(modes, ratio=RATIO):
    return fit(np.array([log_rates(T, modes, ratio) for T in window]))


def crossing(E, lnA, i, j):
    return (E[i] - E[j]) / (KB * (lnA[i] - lnA[j]))


pairs = [(i, j) for i in range(5) for j in range(i)]

# Derived formulas
s_unit = G * np.log(1 / RATIO)
E_formula = EC + n * EPS
T_MN = EPS / (KB * s_unit)
k_common = NU0 * np.exp(-EC / (KB * T_MN))

# Common crossing, entropies and energies from the integrated rates
E_fit, lnA_fit = window_fit(G * n)
S_fit = lnA_fit - np.log(NU0)
T_pairs = np.array([crossing(E_fit, lnA_fit, i, j) for i, j in pairs])
assert np.max(abs(E_fit - E_formula)) < 0.003
assert np.max(abs(S_fit - n * s_unit)) < 0.05   # well anharmonicity
assert np.max(abs(T_pairs - T_MN)) < 3.0
lk = {T: log_rates(T, G * n) for T in (T_USE, T_STRESS, T_MN, T_HIGH)}
for T, values in lk.items():
    law = np.log(NU0) + n * s_unit - E_formula / (KB * T)
    assert np.max(abs(values - law)) < 0.03     # well anharmonicity
assert np.ptp(lk[T_MN]) < 0.005
assert np.all(np.diff(lk[T_STRESS]) < 0)
assert np.all(np.diff(lk[T_HIGH]) > 0)

# Control: without softening the lines meet only at 1/T = 0
E_hard, lnA_hard = window_fit(G * n, 1.0)
inverse_hard = (lnA_hard[4] - lnA_hard[0]) / (E_hard[4] - E_hard[0])
assert abs(inverse_hard) < 0.01 / (KB * T_MN)

# Control: entropy rising faster than linearly gives no common crossing
modes_curved = G * n + n * (n - 1) // 2
E_cur, lnA_cur = window_fit(modes_curved)
T_cur = np.array([crossing(E_cur, lnA_cur, i + 1, i) for i in range(4)])
T_cur_law = EPS / (KB * np.diff(modes_curved) * np.log(1 / RATIO))
assert np.max(abs(T_cur / T_cur_law - 1)) < 0.01
assert np.ptp(T_cur) > 100

# Spread of rates
spread = {}
for T in (T_USE, T_STRESS):
    spread[T] = np.std(lk[T])
    law = np.std(E_formula) * abs(1 / (KB * T) - 1 / (KB * T_MN))
    assert abs(spread[T] / law - 1) < 0.02

# Extrapolation from one stress rate with the bare prefactor NU0
E_app = KB * T_STRESS * (np.log(NU0) - lk[T_STRESS][4])
guess = np.log(NU0) - E_app / (KB * T_USE)
over = np.exp(guess - lk[T_USE][4])
over_law = np.exp(4 * s_unit * (T_STRESS / T_USE - 1))
assert abs(over / over_law - 1) < 0.03

# Quantum bath modes: explicit level sums
levels = np.arange(600) + 0.5


def log_unit(T):
    """Change of ln k caused by one further unit."""
    z0 = np.exp(-HW0 * levels / (KB * T)).sum()
    zs = np.exp(-RATIO * HW0 * levels / (KB * T)).sum()
    return -EPS / (KB * T) + G * np.log(zs / z0)


a = HW0 / (2 * KB * T_STRESS)
closed = G * np.log(np.sinh(a) / np.sinh(RATIO * a)) - 2 * a * EPS / HW0
assert abs(log_unit(T_STRESS) - closed) < 1e-9
T_quantum = brentq(log_unit, 400, 700)
unit_logs = np.array([log_unit(T) for T in window])
logk_q = np.log(NU0) - EC * beta[:, None] + np.outer(unit_logs, n)
E_q, lnA_q = fit(logk_q)
Tq_pairs = np.array([crossing(E_q, lnA_q, i, j) for i, j in pairs])
assert np.ptp(Tq_pairs) < 1e-3
assert T_quantum < T_MN and abs(Tq_pairs.mean() - T_quantum) < 5

# Leading tunnelling correction for a bath at rest: the barrier frequency
# comes from the bare potential. Thermally excited bath modes stiffen away
# from the saddle and lower it in the softened processes; with them included
# the factor is the same for all processes at T_MN and the crossing stays there.
d = 1e-3
curv = (potential(1 + d, n) - 2 * potential(1, n)
        + potential(1 - d, n)) / d**2
nu_b = np.sqrt(-curv / MASS) / (2 * np.pi)
assert np.allclose(nu_b, NU0 * np.sqrt(1 + 2 * n * EPS / EC), rtol=1e-4)


def wigner(T):
    return 1 + (HPLANCK * nu_b / (KB * T))**2 / 24


logk_w = np.array([log_rates(T, G * n) + np.log(wigner(T))
                   for T in window])
E_w, lnA_w = fit(logk_w)
T_wigner = crossing(E_w, lnA_w, 4, 0)

# One softened mode too many or too few in process 4
T_mode = {}
for extra in (1, -1):
    modes = G * n
    modes[4] += extra
    E_m, lnA_m = window_fit(modes)
    T_mode[extra] = crossing(E_m, lnA_m, 4, 0)
    law = 4 * EPS / (KB * modes[4] * np.log(1 / RATIO))
    assert abs(T_mode[extra] / law - 1) < 0.01

# False compensation: repeated noisy measurements of one process
rng = np.random.default_rng(7)
truth = np.log(NU0) + 2 * s_unit - E_formula[2] * beta
noisy = truth[:, None] + NOISE * rng.standard_normal((5, 20000))
E_noise, lnA_noise = fit(noisy)
false_slope = np.polyfit(E_noise, lnA_noise, 1)[0]
T_false = 1 / (KB * false_slope)
T_harmonic = 1 / np.mean(1 / window)
E_error = NOISE / np.sqrt(np.sum((beta - beta.mean())**2))
assert abs(T_false - T_harmonic) < 2
assert abs(np.std(E_noise) / E_error - 1) < 0.03

print(f"core barrier EC = {EC:.2f} eV; energy per unit = {EPS:.2f} eV")
print(f"softened modes per unit = {G}; frequency ratio ws/w0 = {RATIO}")
print(f"attempt frequency = {NU0:.1e} 1/s")
print(f"measuring temperatures = {window} K")
print(f"entropy per unit = {s_unit:.4f} kB")
print(f"compensation energy kB*T_MN = {KB*T_MN:.5f} eV")
print(f"T_MN from formula = {T_MN:.1f} K = {T_MN-273.15:.1f} C")
print(f"entropy intercept S0 = {-EC/(KB*T_MN):.3f} kB")
print(f"pair crossings from fitted rates = {T_pairs.min():.2f}"
      f" to {T_pairs.max():.2f} K")
print(f"common rate at T_MN, formula = {k_common:.1f} 1/s")
print(f"rates at T_MN, integrals = {np.exp(lk[T_MN]).min():.1f}"
      f" to {np.exp(lk[T_MN]).max():.1f} 1/s")
for i in n:
    print(f"n={i}: fitted E = {E_fit[i]:.4f} eV,"
          f" fitted S = {S_fit[i]:.3f} kB, formula S = {i*s_unit:.3f} kB")
for i in n:
    print(f"n={i}: rate at {T_USE:.0f} K = {np.exp(lk[T_USE][i]):.3e},"
          f" at {T_STRESS:.0f} K = {np.exp(lk[T_STRESS][i]):.3e},"
          f" at {T_HIGH:.0f} K = {np.exp(lk[T_HIGH][i]):.3e} 1/s")
print(f"no softening: crossing at 1/(kB*T) = {inverse_hard:.4f} 1/eV")
print(f"with softening: 1/(kB*T_MN) = {1/(KB*T_MN):.3f} 1/eV")
print(f"curved entropy: softened modes = {modes_curved}")
print(f"curved entropy: neighbour crossings = {np.round(T_cur, 1)} K")
print(f"standard deviation of barriers = {np.std(E_formula):.4f} eV")
for T in (T_USE, T_STRESS):
    print(f"standard deviation of ln k at {T:.0f} K = {spread[T]:.3f}")
print(f"n=4: barrier inferred with bare prefactor = {E_app:.4f} eV")
print(f"n=4: rate at use overestimated by factor {over:.1f}"
      f" (formula {over_law:.1f})")
print(f"quantum of bath mode in well = {HW0:.3f} eV")
print(f"quantum modes: true common crossing = {T_quantum:.1f} K")
print(f"quantum modes: crossing of fitted lines = {Tq_pairs.mean():.1f} K")
print(f"Wigner factor, bath at rest, at {T_USE:.0f} K: n=0 {wigner(T_USE)[0]:.3f},"
      f" n=4 {wigner(T_USE)[4]:.3f}")
print(f"crossing of n=0 and n=4 with Wigner factor, bath at rest = {T_wigner:.1f} K")
print(f"crossing of n=0 and n=4, one mode more = {T_mode[1]:.1f} K")
print(f"crossing of n=0 and n=4, one mode fewer = {T_mode[-1]:.1f} K")
print(f"noise in ln k = {NOISE}; error of fitted E = {E_error:.4f} eV")
print(f"false compensation temperature, simulated = {T_false:.1f} K")
print(f"harmonic mean of measuring temperatures = {T_harmonic:.1f} K")
print("tests ok")
```

It prints:

```
core barrier EC = 1.20 eV; energy per unit = 0.10 eV
softened modes per unit = 3; frequency ratio ws/w0 = 0.5
attempt frequency = 1.0e+13 1/s
measuring temperatures = [400. 425. 450. 475. 500.] K
entropy per unit = 2.0794 kB
compensation energy kB*T_MN = 0.04809 eV
T_MN from formula = 558.1 K = 284.9 C
entropy intercept S0 = -24.953 kB
pair crossings from fitted rates = 558.02 to 558.02 K
common rate at T_MN, formula = 145.5 1/s
rates at T_MN, integrals = 144.0 to 144.0 1/s
n=0: fitted E = 1.1997 eV, fitted S = -0.017 kB, formula S = 0.000 kB
n=1: fitted E = 1.2996 eV, fitted S = 2.062 kB, formula S = 2.079 kB
n=2: fitted E = 1.3996 eV, fitted S = 4.140 kB, formula S = 4.159 kB
n=3: fitted E = 1.4995 eV, fitted S = 6.219 kB, formula S = 6.238 kB
n=4: fitted E = 1.5995 eV, fitted S = 8.297 kB, formula S = 8.318 kB
n=0: rate at 358 K = 1.271e-04, at 500 K = 7.952e+00, at 620 K = 1.740e+03 1/s
n=1: rate at 358 K = 3.977e-05, at 500 K = 6.248e+00, at 620 K = 2.141e+03 1/s
n=2: rate at 358 K = 1.245e-05, at 500 K = 4.909e+00, at 620 K = 2.634e+03 1/s
n=3: rate at 358 K = 3.897e-06, at 500 K = 3.857e+00, at 620 K = 3.242e+03 1/s
n=4: rate at 358 K = 1.220e-06, at 500 K = 3.030e+00, at 620 K = 3.989e+03 1/s
no softening: crossing at 1/(kB*T) = 0.0398 1/eV
with softening: 1/(kB*T_MN) = 20.794 1/eV
curved entropy: softened modes = [ 0  3  7 12 18]
curved entropy: neighbour crossings = [558.  418.5 334.8 278.9] K
standard deviation of barriers = 0.1414 eV
standard deviation of ln k at 358 K = 1.643
standard deviation of ln k at 500 K = 0.341
n=4: barrier inferred with bare prefactor = 1.2420 eV
n=4: rate at use overestimated by factor 26.9 (formula 27.1)
quantum of bath mode in well = 0.040 eV
quantum modes: true common crossing = 540.2 K
quantum modes: crossing of fitted lines = 540.9 K
Wigner factor, bath at rest, at 358 K: n=0 1.075, n=4 1.125
crossing of n=0 and n=4 with Wigner factor, bath at rest = 556.7 K
crossing of n=0 and n=4, one mode more = 515.1 K
crossing of n=0 and n=4, one mode fewer = 608.7 K
noise in ln k = 0.3; error of fitted E = 0.0654 eV
false compensation temperature, simulated = 447.2 K
harmonic mean of measuring temperatures = 447.2 K
tests ok
```
